# Superlattice Landau levels in a magnetic field parallel to the layers, part 2

A superlattice has period \(d\) along \(z\) and an even-well potential \(V(z)\). Its electrons have charge \(-e\) and mass \(m\). A field \(B\) lies along \(x\), in the layers. We seek the levels \(E_r\), \(r=0,1,\dots\), against the in-plane wave number \(k_y\), with \(k_x=0\), spin omitted and energy counted from the miniband bottom. With \(\ell^2=\hbar/eB\), orbit centre \(z_0=k_y\ell^2=ud\) and \(W=\hbar^2d^2/(2m\ell^4)\), part (a) found

\[
H=\frac{p_z^2}{2m}+V(z)+\frac{W}{d^2}(z-z_0)^2 .
\]

For a cosine miniband of width \(\Delta\), the layer amplitudes \(c_n\) obey

\[
\left[W(n-u)^2+\frac{\Delta}{2}\right]c_n-\frac{\Delta}{4}\,(c_{n+1}+c_{n-1})=E\,c_n .
\]

Write \(p=n-u\), \(q=\Delta/W\), \(\kappa=k_zd\). In quasi-momentum this becomes Mathieu's equation,

\[
-W\varphi''+U\varphi=E\varphi,\qquad U=\frac{\Delta}{2}(1-\cos\kappa)=\Delta\sin^2\frac{\kappa}{2},
\]

with \(\varphi(\kappa+2\pi)=e^{2\pi iu}\varphi(\kappa)\). Levels have period one in \(u\) and are even in it. From \(u=0\) to \(u=\tfrac12\), even \(r\) rise and odd \(r\) fall (part (c)).

Orbits are closed for \(E<\Delta\) and open above. About \(N\simeq\frac{4\sqrt q}{\pi}\) levels lie in the miniband. For \(q\gg1\) the low levels follow the ladder formula

\[
E_r\simeq\sqrt{W\Delta}\left(r+\tfrac12\right)-\frac{W}{16}(2r^2+2r+1).
\]

Their oscillator length \(s\) in \(\kappa\) has \(s^2=2/\sqrt q\), and \(\sqrt{W\Delta}=\hbar eB/\sqrt{m\,m_z}\), with miniband-bottom mass \(m_z=2\hbar^2/(\Delta d^2)\).

Between Wannier states \(|n\rangle\) and \(|n+s\rangle\) (here \(s\) is an integer), the field-free Hamiltonian has elements \(\varepsilon_s\), the hoppings for \(s\ne0\), and

\[
\langle n|(z-z_0)^2|n+s\rangle=\delta_{s0}(nd-z_0)^2+M_s .
\]

The model drops the constants \(M_s\) and all hops beyond nearest neighbours.

The question of part (f) is now to find the width \(|E_r(0)-E_r(\tfrac12)|\) of level \(r\) for \(q\gg1\) and fixed \(r\).

**Solution.** The potential \(U\) has equal wells at \(\kappa=0,\pm2\pi,\dots\), and the width comes from tunnelling between them. Let \(f\) be the real, normalized state of the well at \(\kappa=0\) alone, with energy \(\epsilon\), decaying on both sides. It has parity \(\sigma=(-1)^r\). The combination

\[
\varphi=\sum_je^{2\pi iuj}f(\kappa-2\pi j)
\]

satisfies the boundary condition.

Multiply the equation for \(\varphi\) by \(f\), that for \(f\) by \(\varphi\), subtract, and integrate over the cell \((-\pi,\pi)\). The potential cancels, and since \(\int f\varphi\,d\kappa\simeq1\),

\[
E-\epsilon\simeq-W\left[f\varphi'-\varphi f'\right]_{-\pi}^{\pi}.
\]

Near \(\kappa=\pi\) the terms \(j=0\) and \(j=1\) matter. The term \(j=0\) cancels in the bracket. With \(f(-\pi)=\sigma f(\pi)\) and \(f'(-\pi)=-\sigma f'(\pi)\), the other gives

\[
e^{2\pi iu}\left[f(\pi)f'(-\pi)-f(-\pi)f'(\pi)\right]=-2\sigma e^{2\pi iu}f(\pi)f'(\pi).
\]

At \(\kappa=-\pi\) the term \(j=-1\) gives \(+2\sigma e^{-2\pi iu}f(\pi)f'(\pi)\) in the same way. The difference of the two is \(-4\sigma f(\pi)f'(\pi)\cos2\pi u\). Because \(f\) decays, \(f(\pi)f'(\pi)<0\), and

\[
E\simeq\epsilon-2\sigma t\cos2\pi u,\qquad t=2W\,|f(\pi)f'(\pi)| .
\]

The full width is \(4t\). Even levels are lowest at \(u=0\), in accord with part (c).

The tail of \(f\) is now needed. Write \(f=A\,e^{-\sqrt q\,S}\) for \(\kappa>0\). Insert this in the equation, divide by \(W\), and use \(\epsilon\simeq W\sqrt q\,(r+\tfrac12)\). The terms of order \(q\) give \(S'^2=\sin^2(\kappa/2)\), hence

\[
S=2-2\cos\frac{\kappa}{2}=4\sin^2\frac{\kappa}{4}.
\]

The terms of order \(\sqrt q\) give \(2S'A'+S''A=(r+\tfrac12)A\), that is,

\[
\frac{A'}{A}=\frac{r+\frac12}{2\sin(\kappa/2)}-\frac{\cos(\kappa/2)}{4\sin(\kappa/2)} .
\]

Since \(\ln\tan(\kappa/4)\) has the derivative \(1/[2\sin(\kappa/2)]\), and \(\tfrac12\ln\sin(\kappa/2)\) has the derivative \(\cos(\kappa/2)/[4\sin(\kappa/2)]\),

\[
A=C\,\frac{\tan^{r+1/2}(\kappa/4)}{\sqrt{\sin(\kappa/2)}} .
\]

The constant \(C\) follows by matching to the oscillator state at \(q^{-1/4}\ll\kappa\ll q^{-1/8}\). There the oscillator has reached its leading power, and \(\sqrt q\,S\simeq\sqrt q\,\kappa^2/4=\kappa^2/2s^2\) is still accurate. The tail becomes \(C\,4^{-r}\kappa^re^{-\kappa^2/2s^2}/\sqrt2\). The oscillator state becomes \(\mathcal N\,2^r(\kappa/s)^re^{-\kappa^2/2s^2}\), with \(\mathcal N^2=1/(s\sqrt\pi\,2^rr!)\). Equating the squares, with \(s^{-2r}=q^{r/2}/2^r\) and \(1/s=q^{1/4}/\sqrt2\),

\[
C^2=\frac{2\cdot64^r}{s^{2r}}\,\mathcal N^2
=\sqrt{\frac2\pi}\,\frac{16^r}{r!}\,q^{r/2+1/4}.
\]

At \(\kappa=\pi\) the tangent and the sine equal one and \(S=2\), so \(f(\pi)=Ce^{-2\sqrt q}\). To leading order \(|f'(\pi)|=\sqrt q\,f(\pi)\). The width \(4t=8W\sqrt q\,C^2e^{-4\sqrt q}\) is

\[
4t=8W\sqrt{\frac2\pi}\;\frac{16^r}{r!}\;q^{r/2+3/4}\,e^{-4\sqrt q}.
\]

Corrections are relatively of order \(1/\sqrt q\). Widths from diagonalization at two values of \(q\) (16 and 36 for \(r=0\), 25 and 49 for \(r=1\), 36 and 64 for \(r=2\)) were divided by this formula and extrapolated linearly in \(1/\sqrt q\). The limits agree with one to within 0.1.

The low levels are thus flat to exponential accuracy in \(\sqrt q\), which is proportional to \(1/B\). The prefactor grows quickly with \(r\), so flatness is lost on approaching the miniband top, where the formula itself fails.

### (g) Levels above the miniband

**Question.** Find the levels well above \(E=\Delta\), and the gaps between them.

**Solution.** Start from an electron in one layer \(n\), with \(p=n-u\) and energy \(\Delta/2+Wp^2\), and treat the hopping as a perturbation. A hop to layer \(n\pm1\) has the energy denominator \(W[p^2-(p\pm1)^2]=W(\mp2p-1)\). The second-order shift is

\[
\frac{\Delta^2}{16W}\left[\frac1{2p-1}-\frac1{2p+1}\right]=\frac{\Delta^2}{8W(4p^2-1)},
\]

and therefore

\[
E\simeq\frac\Delta2+Wp^2+\frac{\Delta^2}{8W(4p^2-1)} .
\]

The main term is

\[
Wp^2=\frac{\hbar^2}{2m}\left(k_y-\frac{nd}{\ell^2}\right)^2,
\]

the energy of free in-plane motion in layer \(n\), with its parabola displaced by the field. A hop would change this energy by about \(2W|p|\). When that is much more than \(\Delta/4\), the electron stays mainly in its layer.

Parabolas of layers \(n\) and \(n+r\) cross where the orbit centre lies midway, at \(p=\mp r/2\). There \(r\) hops in succession couple the two layers. The layer reached after \(j\) hops has the denominator

\[
W\left[\frac{r^2}{4}-\left(j-\frac r2\right)^2\right]=Wj(r-j),
\]

and the product of \(j(r-j)\) over \(j=1,\dots,r-1\) is \([(r-1)!]^2\). Reflection symmetry gives both layers equal diagonal shifts, so the gap is twice the effective coupling:

\[
G_r\simeq\frac{2(\Delta/4)^r}{W^{r-1}[(r-1)!]^2}=\frac{2W(q/4)^r}{[(r-1)!]^2},\qquad r^3\gg q^2 .
\]

It separates levels \(r-1\) and \(r\). At \(q=1\) the formula agrees with diagonalization within 5 % for \(r=3,4,5\). The factorials close the gaps rapidly, while the width of level \(r\), the rise of \(Wp^2\) from \(|p|=r/2\) to \((r+1)/2\), grows as \(W(2r+1)/4\). The upper levels are therefore dispersive pieces of nearly free parabolas.

### (h) The drift velocity

**Question.** Express the group velocity along \(y\) through the layer amplitudes, and compare the two regimes.

**Solution.** For a normalized eigenstate, the derivative of the energy with respect to a parameter is the mean of the derivative of the Hamiltonian. Here that is \(\partial E/\partial u=2W\langle u-n\rangle\). Since \(\partial u/\partial k_y=\ell^2/d\),

\[
v_y=\frac1\hbar\frac{\partial E}{\partial k_y}=\frac{2W\ell^2}{\hbar d}\langle u-n\rangle=\frac{\hbar d}{m\ell^2}\langle u-n\rangle .
\]

A flat level is centred on its orbit centre and has almost no drift. From part (f) its largest speed is \(\pi\ell^2/(\hbar d)\) times its width. A high level sits to one side and drifts at nearly \(\hbar d|p|/(m\ell^2)\). At \(u=0\) and \(u=\tfrac12\), where a gap is open, the state is shared equally between the two sides and \(v_y=0\).

### (i) A GaAs/AlGaAs superlattice at 6 T

**Question.** Take 5 nm wells, 3 nm barriers 0.23 eV high, \(m=0.067\,m_e\) and \(B=6\) T. Find the levels, and judge the model.

**Solution.** These are rough typical values for GaAs with about 30 % aluminium in the barriers. Solving the square-well superlattice without a field gives \(\Delta=40.8\) meV. With \(\ell=10.474\) nm, \(d=8\) nm and \(\hbar^2/2m_e=0.0381\) eV nm²,

\[
W=\frac{0.0381}{0.067}\cdot\frac{8^2}{10.474^4}\ \text{eV}=3.02\ \text{meV},\qquad q=\frac{40.77}{3.024}=13.5 .
\]

The Landau quantum is \(\sqrt{3.024\times40.77}=11.1\) meV, and \(4\sqrt q/\pi=4.7\) levels are expected in the miniband. The ladder formula puts the lowest at \(5.55-0.19=5.36\) meV, as the Mathieu equation does. Some Mathieu results, in meV:

| \(r\) | \(E(0)\) | \(E(\tfrac12)\) | width | gap above |
|---|---|---|---|---|
| 0 | 5.36 | 5.36 | 0.00005 | 10.3 |
| 2 | 24.96 | 25.02 | 0.05 | 7.9 |
| 4 | 38.7 | 41.3 | 2.6 | 2.2 |
| 6 | 49.9 | 58.9 | 9.0 | 0.05 |

Level 4 straddles the miniband top and belongs to neither regime. The width formula gives 0.000057 meV for \(r=0\), but 0.098 meV for \(r=2\), nearly twice the true width, because \(q\) is only moderately large. Above the miniband, level 7 at \(u=0\) has \(|p|=4\), and part (g) gives \(20.4+48.4+1.1=69.9\) meV, in agreement with the Mathieu value. In this cosine model the largest drift speed is about 3.5 m/s in level 0 and \(4.2\times10^5\) m/s in level 6. The first value is only an order of magnitude for the real structure, because the tunnelling width is very sensitive to the shape of the miniband: the full solution below gives a width, and hence a speed, about 1.8 times larger for level 0, and about nine times larger (0.0005 meV) once the heavier barrier mass discussed at the end is included.

The one-dimensional Hamiltonian of part (a) was also solved directly, with the true square-well potential and all minibands. The levels remain flat below and dispersive above: the widths for \(r=0\) and \(r=6\) are 0.00009 and 8.3 meV. The energies are lower, however, by up to 2.9 meV for \(r\le5\) at the two edges \(u=0\) and \(u=\tfrac12\), which is 7 % of \(\Delta\).

Most of this error comes from the shape of the miniband. The cosine gives \(m_z=0.058\,m_e\), lighter than \(m\) itself. The true mass at the bottom of the lowest miniband cannot be so light. At small \(k_z\) the energy is \(\hbar^2k_z^2/2m\) plus a second-order term from coupling to higher states, and for the lowest state that term is negative. The calculated second-neighbour hopping is \(-0.105\) times the first. In \(\varepsilon_0+2\varepsilon_1\cos\kappa+2\varepsilon_2\cos2\kappa\) the curvature at \(\kappa=0\) is \(-2\varepsilon_1(1+4\varepsilon_2/\varepsilon_1)\), so this hop alone multiplies it by 0.58. More distant hops alternate in sign and partly undo this: the third is \(+0.018\) times the first, and with all hops the factor is about 0.70. The true mass at the miniband bottom is \(0.085\,m_e\), heavier than \(m\) as required.

A one-band calculation with hops up to the fifth neighbour and the constants \(M_s\) differs from the full solution by at most 0.08 meV on the same levels. Coupling to the second miniband, 124 meV higher, is thus a minor effect here. The constant \(M_0\) alone raises every level by 0.17 meV, and \(M_1\) strengthens the nearest-neighbour hopping by about 1 %. Distant hops add \(\cos2\kappa\) and higher harmonics to the potential in \(\kappa\). The equation is then no longer strictly Mathieu's, but it keeps its period and boundary condition.

Real structures depart from the model in other ways.

- **Barrier mass.** With \(0.092\,m_e\) in the barriers and all else fixed, \(\Delta\) falls to 28.6 meV, and the lowest spacing of the full solution falls from 9.0 to 7.5 meV. Both changes are too large to ignore.
- **Non-parabolic host band.** For the well material alone, a two-band estimate with a gap of about 1.5 eV raises the mass by about 10 % at mid-miniband. In the barriers the energy lies below the band edge and the same correction has the opposite sign. Within this two-band estimate, with equal band-edge masses, the in-plane mass of the miniband therefore rises by less: about 2 % at the bottom, 5 % in the middle and 11 % at the top. The change is thus not a uniform rescaling of \(W\). A heavier barrier mass by itself also raises the in-plane mass, by 2 to 5 %.
- **Spin.** With the bulk GaAs value \(g=-0.44\) the Zeeman splitting is 0.15 meV, which is small beside the ladder. In wells this thin, confinement and the barriers make \(|g|\) smaller, so the real splitting should be less.
- **Scattering.** An assumed mobility of \(10^4\) cm²/Vs gives \(\hbar/\tau=1.7\) meV, where \(\tau\) is the transport time. If the levels are broadened by about this much, the low ones are resolved but their tunnelling widths are not. Small-angle scattering broadens levels while hardly lowering the mobility, so the true broadening can be larger. At a mobility five times lower the broadening is about 9 meV and the ladder is blurred.
- **Temperature.** \(k_BT\) is 0.36 meV at 4.2 K and 26 meV at 300 K. At room temperature several levels are occupied together.

At fixed \(\Delta\), \(q\) reaches one at 22 T. Well before that field the condition \(q\gg1\) is lost, and with it the ladder of flat levels. The main computed values are listed in the numerical output.

## Computed results

```
well, barrier, period: 5.0, 3.0, 8.0 nm
barrier height: 0.23 eV; in-plane mass: 0.067 m_e
field: 6.0 T; magnetic length: 10.474 nm
period of the levels in k_y: 0.0729 1/nm
miniband bottom above well floor: 62.81 meV
miniband width D: 40.77 meV
diamagnetic energy W: 3.024 meV
Mathieu parameter q = D/W: 13.482
miniband-bottom mass m_z: 0.0584 m_e
Landau quantum sqrt(W D): 11.104 meV
same from hbar e B/sqrt(m m_z): 11.104 meV
semiclassical number of levels in miniband: 4.68
Mathieu levels (meV): r, E(u=0), E(u=1/2), width, gap above
  0  5.356  5.356  5.33e-05  10.3
  1  15.641  15.638  0.00256  9.32
  2  24.964  25.016  0.0519  7.89
  3  33.446  32.909  0.537  5.27
  4  38.713  41.295  2.58  2.16
  5  49.476  43.457  6.02  0.436
  6  49.912  58.883  8.97  0.0477
  7  69.878  58.930  10.9  0.00352
full continuum (meV): r, E(u=0), E(u=1/2), width
  0  4.560  4.560  9.38e-05
  1  13.518  13.515  0.00306
  2  22.134  22.180  0.0454
  3  30.503  30.115  0.388
  4  36.767  38.659  1.89
  5  47.178  42.173  5
  6  48.392  56.721  8.33
  7  67.704  56.999  10.7
r=0: ladder formula 5.363 meV, width formula 5.68e-05 meV
r=1: ladder formula 15.711 meV, width formula 0.00334 meV
r=2: ladder formula 25.303 meV, width formula 0.098 meV
largest |v_y| in level 0: 3.49 m/s
largest |v_y| in level 2: 3.4e+03 m/s
largest |v_y| in level 6: 4.18e+05 m/s
largest error of Mathieu levels, r<6: 2.943 meV
same for full one-band model: 0.077 meV
second- to first-neighbour hopping ratio: -0.1054
diamagnetic shift of one layer: 0.174 meV
gap to second miniband: 123.9 meV
D with barrier mass 0.092 m_e: 28.65 meV
full spacing E1-E0, equal masses: 8.959 meV
full spacing E1-E0, barrier mass: 7.542 meV
nonparabolic mass increase (gap 1.52 eV): 9.5 %
Zeeman splitting (g = -0.44): 0.153 meV
hbar/tau at mobility 10000 cm2/Vs: 1.73 meV
kT at 4.2 K and 300 K: 0.362, 25.85 meV
field at which q = 1: 22.03 T
```
